\section*{Spurious site moments in a stretched silicon-silicon bond}

\section*{Question}

I am modelling a silicon-silicon bond next to a missing nitrogen in silicon nitride, as a candidate charge trap. The bond is longer than in bulk silicon, so I describe it by two equivalent orbitals, one on each silicon, holding two electrons:
\begin{equation}
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\ U\ge 0 .
\end{equation}
The exercise asks me to show that unrestricted Hartree-Fock (UHF) gives the two sites opposite spin moments once $U$ exceeds $2t$, and that the exact ground state has no such moments.

With both electrons in the bonding orbital I get $E=-2t+U/2$. If I let the up and down orbitals differ, my iteration sometimes returns to this solution and sometimes runs off to one with moments. Three things stop me:
\begin{enumerate}
\item How do I know that the solution with moments is the lowest determinant, and not just one stationary point among several?
\item Electrons in a stretched bond really do avoid each other with opposite spins. In what sense are the moments spurious?
\item Does any of this matter for the trap levels, or only for the spin density?
\end{enumerate}

\section*{Answer}

Take the two orbitals as orthogonal, put the site energy at zero, and measure the moment in electron spins, $m=\langle n_{1\uparrow}-n_{1\downarrow}\rangle$. Below, ``exact'' means exact for this two-site model, not for the real defect. A missing nitrogen leaves three silicon neighbours. The model keeps the two that form the bond and assumes that the third is passivated, for example by hydrogen. Left unpassivated in the neutral defect, the third silicon can carry a real unpaired spin, which this model does not describe.

\subsection*{The exact ground state}

Let $|0\rangle$ be the empty state and define
\begin{align}
|{\rm cov}\rangle&=\tfrac{1}{\sqrt2}\left(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}\right)|0\rangle,\\
|{\rm ion}_\pm\rangle&=\tfrac{1}{\sqrt2}\left(D_1\pm D_2\right),\qquad D_i=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle .
\end{align}
Hopping moves one electron of $D_1$ to site 2, which gives
\begin{equation}
-t\left(c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}\right)|0\rangle=-\sqrt2\,t\,|{\rm cov}\rangle ,
\end{equation}
because $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}=-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}$. Starting from $D_2$ gives the same state. The two contributions add in $|{\rm ion}_+\rangle$, with matrix element $-2t$, and cancel in $|{\rm ion}_-\rangle$, which stays at energy $U$. The three triplet states have no double occupancy and cannot hop: for parallel spins the Pauli principle forbids it, and the $S_z=0$ partner has the same energy by spin rotation. They lie at zero.

What remains is the pair $|{\rm cov}\rangle,|{\rm ion}_+\rangle$ with matrix
\begin{equation}
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E(E-U)=4t^2 .
\end{equation}
The lower root is
\begin{equation}
E_{\rm ex}=\frac{U-R}{2},\qquad R=\sqrt{U^2+16t^2}. \label{exact}
\end{equation}
Since $R>U$, this root is negative, while all the other levels are at zero or above. The ground state is therefore a unique singlet for every $U\ge0$.

Its site moment follows by inspection. The operator $n_{1\uparrow}-n_{1\downarrow}$ equals $+1$ on the first covalent configuration, $-1$ on the second, and $0$ on the ionic ones. The two covalent configurations have equal weight, so $m=0$ at any $U$.

\subsection*{The lowest determinant}

Now put one up and one down electron into independent normalized orbitals
\begin{equation}
\varphi_\uparrow=\begin{pmatrix}\cos\frac A2\\ e^{i\alpha}\sin\frac A2\end{pmatrix},\qquad
\varphi_\downarrow=\begin{pmatrix}\cos\frac B2\\ e^{i\beta}\sin\frac B2\end{pmatrix},\qquad 0\le A,B\le\pi .
\end{equation}
This covers every choice up to overall phases. The hopping energy of the up electron is $-2t\cos\frac A2\sin\frac A2\cos\alpha=-t\sin A\cos\alpha$. The relative phases do not affect the site densities, so the lowest energy has $\alpha=\beta=0$.

In a determinant, the up and down densities are uncorrelated, and $\langle n_{1\uparrow}\rangle=(1+\cos A)/2$. The double occupancy is thus
\begin{equation}
\tfrac14\left[(1+\cos A)(1+\cos B)+(1-\cos A)(1-\cos B)\right]=\tfrac12(1+\cos A\cos B),
\end{equation}
and
\begin{equation}
E=-t(\sin A+\sin B)+\tfrac U2(1+\cos A\cos B).
\end{equation}
To separate the variables, set
\begin{equation}
p=\sin\frac{A+B}{2},\qquad q=\cos\frac{A-B}{2}.
\end{equation}
Both lie between 0 and 1 for the allowed angles. The sum formulas give
\begin{align}
\sin A+\sin B&=2pq,\\
\cos A\cos B&=\tfrac12[\cos(A+B)+\cos(A-B)]\nonumber\\
&=\tfrac12[(1-2p^2)+(2q^2-1)]=q^2-p^2 .
\end{align}
Hence
\begin{equation}
E=-2tpq+\tfrac U2(1-p^2+q^2),\qquad \frac{\partial E}{\partial p}=-2tq-Up\le0 .
\end{equation}
At fixed $q$ the energy never rises with $p$, so $p=1$ is optimal, and it can be reached for every $q$. It means $A+B=\pi$, or $\cos B=-\cos A$. Each site then holds one electron on average, and
\begin{equation}
m=\tfrac12(\cos A-\cos B)=\cos A,\qquad m^2=1-q^2 .
\end{equation}
The last relation holds because $(A-B)/2=A-\pi/2$, so that $q=\sin A$. Site 2 carries $-m$.

One variable is left. Completing the square,
\begin{equation}
E=-2tq+\tfrac U2q^2=\tfrac U2\left(q-\frac{2t}{U}\right)^2-\frac{2t^2}{U}\qquad(U>0).
\end{equation}
If $U\le2t$, the vertex lies at or beyond the end of the interval $0\le q\le1$, and the minimum is at $q=1$. If $U>2t$, the vertex lies inside. Therefore
\begin{equation}
\begin{aligned}
U\le2t:&\quad m=0, & E_{\rm UHF}&=-2t+\tfrac U2,\\
U>2t:&\quad m=\pm\sqrt{1-\left(\tfrac{2t}{U}\right)^2}, & E_{\rm UHF}&=-\frac{2t^2}{U}.
\end{aligned}\label{uhf}
\end{equation}
Both energies are negative, so a determinant with two parallel spins, at energy zero, does not compete. This settles your first point: the solution with moments is the global minimum among UHF determinants, not just a stationary point.

\subsection*{Why your iteration does two different things}

With moments $\pm m$, an up electron feels the down density, $U(1\mp m)/2$ on sites 1 and 2. Dropping the common $U/2$ and writing $\Delta=Um/2$, its Hamiltonian is
\begin{equation}
h_\uparrow=\begin{pmatrix}-\Delta&-t\\-t&\Delta\end{pmatrix}.
\end{equation}
The lower eigenvector has density difference $\Delta/\sqrt{\Delta^2+t^2}$ between sites 1 and 2. This is the new moment, since $n_{2\uparrow}=n_{1\downarrow}$ on average:
\begin{equation}
m_{\rm new}=\frac{Um/2}{\sqrt{t^2+(Um/2)^2}}\simeq\frac{U}{2t}\,m\qquad(m\to0).
\end{equation}
A small seed of opposite moments shrinks at each cycle for $U<2t$ and grows for $U>2t$. A seed placed in one spin only also shifts charge between the sites, and above the threshold the plain iteration can then oscillate without converging if both spins are updated together; at $U=3t$, updating one spin after the other converges to the solution with moments. If the starting densities have no moment at all, none develops, even above the threshold. With equal site charges the iteration then stays at the solution with both electrons in the bonding orbital, although it is no longer a minimum there. The energy shows the same thing. Inserting $q=\sqrt{1-m^2}$ and expanding,
\begin{equation}
E=-2t+\tfrac U2+\left(t-\tfrac U2\right)m^2+\tfrac t4m^4+\dots
\end{equation}
The quadratic coefficient changes sign at $U=2t$.

Nothing happens to the exact energy there: equation \eqref{exact} is smooth in $U$. The UHF energy has a continuous slope, $1/2$ on both sides, but its second derivative jumps from $0$ to $-4t^2/U^3=-1/(2t)$. The transition belongs to the approximation.

\subsection*{What is spurious and what is real}

Compare the correlation of the two spins, with $S_{iz}=\frac12(n_{i\uparrow}-n_{i\downarrow})$ and $\hbar=1$. In the exact state, $S_{1z}S_{2z}$ is $-1/4$ on covalent configurations and zero on ionic ones. The ionic weight is the double occupancy, which equals $\partial E_{\rm ex}/\partial U=(1-U/R)/2$ by the Hellmann-Feynman theorem. The covalent weight is then $(1+U/R)/2$, and
\begin{equation}
\langle S_{1z}S_{2z}\rangle_{\rm ex}=-\tfrac18\left(1+\frac UR\right).
\end{equation}
In the determinant, the single up electron cannot be on both sites, nor can the single down electron, so just the mixed products survive:
\begin{equation}
\langle S_{1z}S_{2z}\rangle_{\rm UHF}=-\tfrac14\left[\left(\tfrac{1+m}{2}\right)^2+\left(\tfrac{1-m}{2}\right)^2\right]=-\tfrac18(1+m^2).
\end{equation}
Both tend to $-1/4$ at large $U$. The antiparallel correlation is real. What is spurious is that UHF expresses it by choosing an axis and fixing which site is up along it. The exact singlet contains both arrangements with equal weight and with the minus sign of $|{\rm cov}\rangle$; a plus sign would give the $S_z=0$ triplet. Being a singlet, it has the same correlation along every axis. The determinant does not. Its correlation along $x$ comes from exchanging the spins of the two sites, which needs both electrons to hop. With $\langle c^\dagger_{1\sigma}c_{2\sigma}\rangle=q/2$ for each spin, this gives
\begin{equation}
\langle S_{1x}S_{2x}\rangle_{\rm UHF}=-\tfrac18q^2=-\tfrac18(1-m^2),
\end{equation}
which vanishes at large $U$ instead of tending to $-1/4$.

The price is a loss of spin purity. For $S_z=0$, $\langle S^2\rangle$ is the squared norm of $S_+\Psi$. Raising the down spin puts two up electrons into $\varphi_\uparrow$ and $\varphi_\downarrow$, whose overlap is $\cos\frac{A-B}2=q$. The squared norm of that state is $1-q^2$, so
\begin{equation}
\langle S^2\rangle_{\rm UHF}=m^2,\qquad w_{\rm triplet}=\tfrac12m^2 ,
\end{equation}
the second because a triplet has $S(S+1)=2$.

This contamination also explains the large-$U$ energy. There $R\simeq U+8t^2/U$, so $E_{\rm ex}\simeq-4t^2/U$, twice the UHF value. The determinant becomes half singlet and half triplet, and the triplet half contributes no binding.

\subsection*{Consequences for the trap levels}

One electron has $E(1)=-t$. With three electrons, say two up and one down, the up electrons are blocked, the down electron gains $-t$, and it always meets an up electron: $E(3)=U-t$. Both states are single determinants, so UHF makes no error for them. The vertical levels, at fixed geometry, are
\begin{equation}
\varepsilon(+/0)=E(2)-E(1),\qquad \varepsilon(0/-)=E(3)-E(2).
\end{equation}
The whole error $\delta=E_{\rm UHF}-E_{\rm ex}$, positive for $U>0$, sits in $E(2)$. It raises the first level by $\delta$, lowers the second by $\delta$, and narrows their separation by $2\delta$. So the trap levels are affected, not just the spin density, and this is true even below the threshold, where UHF has no moments.

\subsection*{Numbers for a stretched bond}

Take the rough, round parameters $U=4$ eV and
\begin{equation}
t(d)=2.5\ \text{eV}\;\exp\left(-\frac{d-0.235\ \text{nm}}{0.08\ \text{nm}}\right).
\end{equation}
At $d=0.235$ nm, $2t=5$ eV exceeds $U$ and there is no moment. The threshold $2t(d)=U$ is reached at
\begin{equation}
d_c=0.235+0.08\ln\frac{5}{4}=0.253\ \text{nm}.
\end{equation}
At $d=0.30$ nm, $t=2.5\,e^{-0.8125}=1.109$ eV and $2t/U=0.555$, so
\begin{align}
|m|&=\sqrt{1-0.555^2}=0.83,\\
E_{\rm UHF}&=-\frac{2(1.109)^2}{4}=-0.615\ \text{eV},\\
E_{\rm ex}&=\frac{4-\sqrt{16+16(1.109)^2}}{2}=-0.987\ \text{eV}.
\end{align}
The spin correlations along the moments nearly agree, $-0.212$ in UHF and $-0.209$ exactly, although one state has moments and the other has none. Across the moments they do not: UHF gives only $-0.038$, while the exact value is again $-0.209$. Even along the moments the agreement is poorer near the threshold: at $U=2t$ the same formulas give $-0.125$ in UHF and $-0.181$ exactly. For bonds longer than $0.30$ nm it stays close, and both values tend to $-1/4$. The energies at $0.30$ nm do not agree: $\delta=0.37$ eV. Keeping both electrons in the bonding orbital would be worse, with an error of $0.77$ eV. The error does not need moments, however: equations \eqref{exact} and \eqref{uhf} give $\delta=0.39$ eV at $0.235$ nm, where UHF has none, and $0.47$ eV at $d_c$.

At $0.30$ nm, most of $\delta$ comes from the triplet weight, $0.346$. Since $H$ conserves spin and the triplet has zero energy, the singlet part of the determinant, once normalized, has energy $-0.615/(1-0.346)=-0.94$ eV, within $0.05$ eV of the exact value.

Relative to the site energy, the vertical levels are:
\begin{center}
\begin{tabular}{lcc}
 & exact (eV) & UHF (eV)\\
$\varepsilon(+/0)$ & 0.12 & 0.49\\
$\varepsilon(0/-)$ & 3.88 & 3.51\\
separation & 3.76 & 3.01
\end{tabular}
\end{center}
The model does not place them relative to the nitride band edges.

\subsection*{How far to trust this for nitride}

The largest omission tested for the moment is the repulsion $V n_1n_2$ between the sites. One up and one down electron are either on the same site or on different sites, so $n_1n_2=1-\sum_i n_{i\uparrow}n_{i\downarrow}$. Hence $V$ adds a constant and replaces $U$ by $U-V$, in the exact and the UHF problem alike, and the condition becomes $U-V>2t$. Point charges screened by a rough optical permittivity of 4 give $V=1.2$ eV at $0.30$ nm. Then $U-V=2.8$ eV still exceeds $2t=2.2$ eV, but $|m|$ falls to $0.61$ and $d_c$ moves to $0.283$ nm. The energy error barely changes, to $0.34$ eV, but the levels themselves move: their separation grows from $3.76$ to $4.23$ eV in the exact solution and from $3.01$ to $3.54$ eV in UHF. The table above therefore holds only for $V=0$. Bulk screening at such a short distance is itself doubtful.

A field of 10 MV/cm along the bond, a rough upper scale for programming, tilts the site energies by $0.30$ eV and changes $|m|$ by just $0.002$ when $V=0$. Temperature does not rescue the moments either: with these parameters the triplet lies $0.99$ eV above the singlet, and at 85 $^\circ$C its population relative to the singlet is below $10^{-13}$. Relaxation after electron capture leaves the vertical levels alone but lowers the relaxed $\varepsilon(0/-)$. The model's force on the bond after capture, $6.7$ eV/nm, with an assumed stiffness of $500$ eV/nm$^2$, gives only a few hundredths of an eV from the bond length, but this may be far too small. In disilane stretched to $0.30$ nm (rigid SiH$_3$ groups, 6-31G**, a compact basis that confines the added electron), capture pushes the silicon atoms apart with about $30$ eV/nm ($33$ in Hartree-Fock, $29$ in MP2), which with the same stiffness gives about $1$ eV. The stiffness of the bond itself is close to zero at that length, so the restoring force must come from the surrounding network, which the model does not describe. Rough estimates thus range from a few hundredths of an eV to about $1$ eV from the bond length, and give $0.26$ eV from the surrounding ions. The latter is comparable to $\delta$, but it assumes a charge of radius $0.3$ nm; radii of $0.4$ and $0.2$ nm would give $0.19$ and $0.39$ eV.

The hopping law and the value of $U$ are both rough guesses, and the threshold depends on both. As a comparison with an actual Si-Si bond, disilane was stretched with rigid SiH$_3$ groups, in UHF with the 6-31G basis. At $0.30$ nm it shows no moments, unlike the model. At $0.35$ nm the groups carry Mulliken spin moments of $\pm0.81$, and at $0.40$ nm $\pm0.95$. The size depends on how the density is divided between the groups: L\"owdin populations give $\pm0.74$ at $0.35$ nm. Adding polarization functions (6-31G**) lowers both values at $0.35$ nm by about $0.01$ and still gives no moments at $0.30$ nm. In both basis sets the spin-restricted solution becomes unstable near $0.31$ nm, only about $0.01$ nm beyond the model's example length; larger basis sets were not tried. Disilane lacks the nitride surroundings, so it does not fix the UHF threshold in the solid. It does confirm that stretching a Si-Si bond drives UHF into opposite moments, and it warns against reading the model's $d_c$, or its UHF moment at $0.30$ nm, as a property of real nitride. The remaining values are in the numerical output below.

If a UHF calculation on such a defect shows opposite moments on the two silicon atoms with total $S_z=0$, look at $\langle S^2\rangle$ before calling the defect magnetic. In this model, a value between 0 and 1 signals a singlet bond that one determinant cannot describe. A value of 0 does not show that the trap levels are right, since the energy error is already present before the moments appear.

\section*{Computed results}
\begin{verbatim}
critical U/t from curvature: 2.0000
E_UHF/E_exact at U/t = 200: 0.5000
inputs: t0 = 2.5 eV, d0 = 0.235 nm, decay length = 0.08 nm
inputs: U = 4.0 eV, d = 0.3 nm
hopping t = 1.1094 eV, 2t = 2.2187 eV, U/t = 3.606
critical bond length = 0.2529 nm
UHF site moment |m| = 0.8321 (electron spins)
exact site moment = 0.0000 (electron spins)
UHF <S^2> = 0.6923
UHF triplet weight = 0.3462
<S1z S2z>: UHF -0.2115, exact -0.2087 (hbar^2)
two-electron energy, exact = -0.9871 eV
two-electron energy, UHF = -0.6153 eV
two-electron energy, RHF = -0.2187 eV
UHF energy error = 0.3718 eV, RHF error = 0.7684 eV
E(1) = -1.1094 eV, E(3) = 2.8906 eV
(+/0) level: exact 0.1223, UHF 0.4940 eV
(0/-) level: exact 3.8777, UHF 3.5060 eV
level separation: exact 3.7555, UHF 3.0120 eV
permittivities: optical 4.0, static 7.0
intersite V = 1.2000 eV, U-V = 2.8000 eV
critical length with V(d) = 0.2834 nm
UHF moment with V = 0.6100
UHF energy error with V = 0.3444 eV
field = 10.0 MV/cm, site tilt = 0.3000 eV
UHF moment with field = 0.8302
exact charge difference n2-n1 with field = 0.0399 electrons
UHF moment with V and field = 0.6033
temperature = 358.15 K, kT = 0.03086 eV
singlet-triplet gap = 0.9871 eV
thermal triplet/singlet population ratio = 3.86e-14
bond stiffness = 500.0 eV/nm^2, capture force = 6.733 eV/nm
elastic relaxation after capture = 0.0453 eV
ionic relaxation (radius 0.3 nm) = 0.2571 eV
disilane 6-31G: d (nm), UHF <S^2>, |SiH3 moment|, E_RHF-E_UHF (eV)
  0.235  0.0000  0.0000  0.0000
  0.300  0.0000  0.0000  0.0000
  0.350  0.6214  0.8122  0.3599
  0.400  0.8871  0.9484  1.1603
  0.500  0.9972  0.9944  2.5483
\end{verbatim}
